\section*{Decay of wafer-edge plating excess on a thickening copper seed}

\section{Two pads and a copper link}

Two small pads of equal area $A$ are plated with copper from the same solution. Pad 1 touches the electrical contact. Pad 2 reaches the contact through a copper strip of length $\ell$, width $w$ and resistivity $\rho$. Pad 2 and the strip have the same thickness $h_2$ at all times. The strip's area $\ell w$ is much smaller than $A$, so the current deposited on the strip itself is neglected. Each pad takes a current density that rises linearly with its driving voltage, and $Z$ is the extra voltage needed per unit of extra current density.

The current $Ai_2$ of pad 2 flows through the strip, whose resistance is $\rho\ell/(wh_2)$. Pad 2 therefore has less driving voltage than pad 1 by the drop along the strip:
\begin{equation}
Z(i_1-i_2)=\frac{\rho\ell}{wh_2}\,Ai_2
\quad\Longrightarrow\quad
\frac{i_1-i_2}{i_2}=\frac{\Lambda}{h_2},\qquad
\Lambda=\frac{\rho\ell A}{wZ}.
\end{equation}
Thickness grows in proportion to current density, so $dh_1/dh_2=i_1/i_2$. Subtracting one from both sides gives
\begin{equation}
\frac{d(h_1-h_2)}{dh_2}=\frac{\Lambda}{h_2}
\quad\Longrightarrow\quad
h_1-h_2=\Lambda\ln\frac{h_2}{h_0},
\end{equation}
if both pads start at thickness $h_0$.

Two different quantities could be called the edge excess. The excess in \emph{rate} decays as the copper thickens. The excess in \emph{thickness} does not decay: pad 1 stays ahead, and its lead grows ever more slowly. A wafer behaves in the same way when its terminal resistance is small compared with $Z$.

\section{The wafer and its conventions}

A disc of radius $R$ carries a copper seed of uniform thickness $h_0$, contacted evenly around its rim. The resistivity $\rho$ is constant. The deposition current density $i(r,t)$ is positive when current passes from solution into metal. The total current is held fixed, so the area average $i_m$ is constant, and all of it deposits copper.

Let $\phi(r,t)$ be the potential of the metal and $\phi_s$ a uniform potential in the solution, beyond any local ionic resistance. Linear kinetics means
\begin{equation}
\phi_s-\phi=U_0+Zi,
\label{eq:kin}
\end{equation}
where $U_0$ is a constant offset and $Z$ is an area-specific resistance, in $\Omega\,\mathrm{cm^2}$. It is the sum of the kinetic slope and the ionic resistance in series with each patch of surface. The offset cancels from differences between two places, so the current need not be proportional to the total voltage.

Faraday's law, with two electrons per copper ion, molar mass $M$ and density $d$, gives the mean thickness
\begin{equation}
h(t)=h_0+vt,\qquad v=\frac{Mi_m}{2Fd}.
\label{eq:faraday}
\end{equation}
The rate excess and the thickness excess are
\begin{equation}
E=\frac{i(R)-i(0)}{i_m},\qquad \Delta=h(R,t)-h(0,t).
\end{equation}
Here $h$ without a position is the mean thickness. Since the local growth rate is $v\,i/i_m$,
\begin{equation}
\frac{d\Delta}{dt}=vE,\qquad\text{and, because }dh=v\,dt,\qquad
\frac{d\Delta}{dh}=E.
\label{eq:growth}
\end{equation}

\section{First derivation: a lumped terminal resistance}

Suppose that the current is nearly uniform and that the film conducts as if its thickness were $h$ everywhere. The current deposited inside radius $r$ is $\pi r^2i_m$, and all of it must flow outward through the ring at $r$. A ring of width $dr$ has resistance $\rho\,dr/(2\pi rh)$. The potential falls from centre to edge by
\begin{equation}
\phi(0)-\phi(R)=\int_0^R\pi r^2i_m\,\frac{\rho\,dr}{2\pi rh}
=\frac{\rho i_m}{2h}\int_0^R r\,dr
=i_m\frac{\rho R^2}{4h}.
\label{eq:drop}
\end{equation}
The distributed sheet has been replaced by one area-specific terminal resistance, $R_t=\rho R^2/(4h)$, carrying the mean current density.

Write Eq.~\eqref{eq:kin} at the edge and at the centre and subtract:
\begin{equation}
Z[i(R)-i(0)]=\phi(0)-\phi(R)=i_mR_t.
\end{equation}
The lower metal potential at the edge gives the larger driving voltage, so the excess is positive. Dividing by $Zi_m$,
\begin{equation}
E=\frac{R_t}{Z}=\frac Lh,\qquad L=\frac{\rho R^2}{4Z}.
\label{eq:rate}
\end{equation}
With Eq.~\eqref{eq:faraday} this becomes a law in time,
\begin{equation}
E(t)=\frac{L/h_0}{1+t/\tau},\qquad \tau=\frac{h_0}{v}.
\label{eq:time}
\end{equation}
The decay is algebraic, not exponential. The rate excess halves when the mean thickness has doubled, at $t=\tau$.

Equation~\eqref{eq:growth} now reads $d\Delta/dh=L/h$. The seed is uniform, so $\Delta(h_0)=0$ and
\begin{equation}
\Delta=L\ln\frac{h}{h_0}=L\ln\!\left(1+\frac t\tau\right).
\label{eq:log}
\end{equation}
For $t\ll\tau$ this is $Lt/\tau$, growth at the initial rate. For $t\gg\tau$ it approaches $L\ln(t/\tau)$, and each further doubling of the film adds $L\ln2$.

The relative excess $\Delta/h$ behaves in a third way. Its derivative is
\begin{equation}
\frac{d}{dh}\left(\frac{\Delta}{h}\right)
=\frac{L}{h^2}\left(1-\ln\frac h{h_0}\right),
\end{equation}
which is positive below $h=eh_0$ and negative above it. The relative excess thus rises from zero to a maximum $L/(eh_0)$ at $h=eh_0$, and then decays.

\section{Second derivation: the distributed sheet}

This derivation lets both current and thickness vary with radius. The outward current per unit width in the film is $-(h_{\rm loc}/\rho)\,\partial\phi/\partial r$, where $h_{\rm loc}(r,t)$ is the local thickness. Its divergence equals the current deposited per unit area:
\begin{equation}
-\frac1r\frac{\partial}{\partial r}\left(r\frac{h_{\rm loc}}{\rho}
\frac{\partial\phi}{\partial r}\right)=i.
\end{equation}
Equation~\eqref{eq:kin} gives $\partial\phi/\partial r=-Z\,\partial i/\partial r$, so the minus sign disappears. Introduce
\begin{equation}
u=\frac{r^2}{R^2},\quad j=\frac i{i_m},\quad
\eta=\frac{h_{\rm loc}}{h_0},\quad H=\frac h{h_0},\quad
\varepsilon=\frac L{h_0}.
\end{equation}
Equal steps in $u$ are equal areas, so an area average is $\int_0^1(\cdot)\,du$. Since $\partial/\partial r=(2r/R^2)\,\partial/\partial u$, we have $r\,\partial/\partial r=2u\,\partial/\partial u$ and $(1/r)\,\partial/\partial r=(2/R^2)\,\partial/\partial u$. The balance becomes
\begin{equation}
\frac{4Zh_0}{\rho R^2}\frac{\partial}{\partial u}
\left(u\eta\frac{\partial j}{\partial u}\right)=j
\quad\Longrightarrow\quad
\frac{\partial}{\partial u}\left(u\eta\frac{\partial j}{\partial u}\right)
=\varepsilon j.
\label{eq:sheet}
\end{equation}
The fixed total current requires $\int_0^1j\,du=1$. Using the mean thickness as the clock, local growth is $\partial\eta/\partial H=j$, with $\eta=1$ at $H=1$.

For small $\varepsilon$, expand
\begin{equation}
j=1+\varepsilon j_1+\varepsilon^2j_2+\dots,\qquad
\eta=H+\varepsilon\eta_1+\dots,
\end{equation}
where $j_1$, $j_2$ and $\eta_1$ have zero mean over $u$.

\subsection{First order}

At order $\varepsilon$, Eq.~\eqref{eq:sheet} is $\partial_u(uH\,\partial_uj_1)=1$. Integrate from the centre, where no current crosses a circle of zero radius: $uH\,\partial_uj_1=u$. Hence $\partial_uj_1=1/H$, and the zero mean fixes the constant:
\begin{equation}
j_1=\frac{u-\tfrac12}{H},\qquad
\eta_1=\int_1^H\frac{u-\tfrac12}{H'}\,dH'=(u-\tfrac12)\ln H.
\label{eq:first}
\end{equation}
Taking edge minus centre gives $E=\varepsilon/H=L/h$ and $\Delta=h_0\varepsilon\ln H=L\ln(h/h_0)$. These are Eqs.~\eqref{eq:rate} and \eqref{eq:log}.

\subsection{Second order}

At order $\varepsilon^2$ the nonuniform thickness enters:
\begin{equation}
\frac{\partial}{\partial u}\left[u\left(H\frac{\partial j_2}{\partial u}
+\eta_1\frac{\partial j_1}{\partial u}\right)\right]=j_1.
\end{equation}
The integral of the right side from $0$ to $u$ is $(u^2-u)/(2H)$. Divide by $u$ and insert $\partial_uj_1=1/H$:
\begin{equation}
H\frac{\partial j_2}{\partial u}
=\frac{u-1}{2H}-\frac{(u-\tfrac12)\ln H}{H}.
\label{eq:second}
\end{equation}
The first term arises because less current than average is collected near the centre. The second is the feedback of the thicker edge. Integrated over the disc, the first gives $-1/(4H)$, while the second gives zero because $\int_0^1(u-\tfrac12)\,du=0$. With $x=\varepsilon/H=L/h$,
\begin{equation}
E=x-\frac{x^2}{4}+O(x^3),
\label{eq:e2}
\end{equation}
where the coefficient of the cubic term may contain powers of $\ln H$. Integrating over $h$,
\begin{equation}
\Delta\simeq L\ln\frac h{h_0}
-\frac{L^2}{4}\left(\frac1{h_0}-\frac1h\right).
\label{eq:d2}
\end{equation}
The lumped rate excess is too large by a fraction of about $x/4$, and this error shrinks as the film grows.

\subsection{A uniform film at any resistance}

At the first instant $\eta=1$ and Eq.~\eqref{eq:sheet} can be solved without assuming small $x$. Put $j=C\sum_ka_ku^k$ with $a_0=1$ into $\partial_u(u\,\partial_uj)=xj$. Matching powers gives $(k+1)^2a_{k+1}=xa_k$, so $a_k=x^k/(k!)^2$. This is the series of a modified Bessel function, $j=C\,I_0(2\sqrt{xu})$. The mean is
\begin{equation}
1=C\sum_{k=0}^\infty\frac{x^k}{(k!)^2(k+1)}
=C\,\frac{I_1(2\sqrt x)}{\sqrt x},
\end{equation}
and therefore
\begin{equation}
E=\sqrt x\,\frac{I_0(2\sqrt x)-1}{I_1(2\sqrt x)}.
\label{eq:bessel}
\end{equation}
For small $x$ the ratio is $(x+x^2/4)/(1+x/2)=x-x^2/4$ to second order, in agreement with Eq.~\eqref{eq:e2}. For large $x$ both Bessel functions grow with the same leading exponential, and $E\to\sqrt x$. Uniform films compared in this limit have an excess proportional to $h^{-1/2}$, not $h^{-1}$. This is not a growth law, because a film plated under such conditions soon ceases to be uniform.

\section{What each derivation assumes}

Both derivations use linear kinetics, constant resistivity, an even rim contact and fixed total current. The first also assumes that the terminal resistance carries the mean current and has the mean thickness. It gives the scaling and the factor $1/4$ from one integral, but cannot state its own error.

The second assumes only that $L/h_0$ is small, and it supplies the missing justification. Replacing local by mean thickness costs nothing at second order in the edge-to-centre difference, because the first-order thickness deviation averages to zero over area; the current profile at intermediate radii does change at that order. Replacing the collected current by its uniform value costs the term $-x^2/4$. The logarithm in Eq.~\eqref{eq:first} does not spoil the expansion at late times, since the relative deviation $\varepsilon\ln H/H$ never exceeds $\varepsilon/e$.

\section{A 300 mm wafer}

Take $R=15$ cm, $h_0=50$ nm, $\rho=2.0\ \mu\Omega\,$cm and $i_m=10\ \mathrm{mA/cm^2}$. An ionically resistive plate in front of the wafer adds $r_p=95\ \Omega\,\mathrm{cm^2}$. For Tafel kinetics with transfer coefficient $\alpha=0.50$ at 298.15 K, the slope at the mean current is
\begin{equation}
r_k=\frac{RT/(\alpha F)}{i_m}=\frac{51.39\ \mathrm{mV}}{10\ \mathrm{mA/cm^2}}
=5.14\ \Omega\,\mathrm{cm^2},
\end{equation}
where $R$ in $RT$ is the gas constant. Thus $Z=100.14\ \Omega\,\mathrm{cm^2}$. The initial terminal resistance and the length $L$ are
\begin{align}
R_t&=\frac{(2.0\times10^{-6})(15)^2}{4(5\times10^{-6})}
=22.5\ \Omega\,\mathrm{cm^2},\\
L&=h_0\frac{R_t}{Z}=50\ \mathrm{nm}\times0.2247=11.23\ \mathrm{nm}.
\end{align}
The lumped estimate of the initial seed drop, $i_mR_t$, is 225 mV. With $M=63.546$ g/mol and $d=8.96\ \mathrm{g/cm^3}$, Eq.~\eqref{eq:faraday} gives $v=3.675$ nm/s and $\tau=13.6$ s.

The table compares the lumped law with a numerical solution of Eq.~\eqref{eq:sheet}, in which every ring grows at its own rate. That solution uses finite volumes in $u$ and fourth-order Runge--Kutta steps in $\ln H$.

\begin{center}
\begin{tabular}{rrrrrr}
$h$ & $t$ & $E$ & $\Delta$ & $\Delta/h$ & $\Delta$, sheet\\
(nm) & (s) & (\%) & (nm) & (\%) & (nm)\\
50 & 0 & 22.5 & 0 & 0 & 0\\
100 & 13.6 & 11.2 & 7.8 & 7.8 & 7.5\\
136 & 23.4 & 8.3 & 11.2 & 8.3 & 10.9\\
200 & 40.8 & 5.6 & 15.6 & 7.8 & 15.1\\
500 & 122.4 & 2.2 & 25.9 & 5.2 & 25.3\\
1000 & 258.5 & 1.1 & 33.7 & 3.4 & 33.1
\end{tabular}
\end{center}

By the end the rate excess has fallen about twentyfold, yet the edge is 33 nm thicker than the centre in the sheet solution. A third of that lead was gained by 136 nm, where the lumped relative excess peaks. The sheet solution starts at $E=21.3\%$, so the lumped value is 5.6\% too high relative to it. The final lumped $\Delta$ is 1.7\% too high, and Eq.~\eqref{eq:d2} gives 33.1 nm.

\section{Where the model departs from a real plater}

These inputs are rough values for copper plating on a 300 mm wafer. The plate resistance in particular depends on the tool. The effects below are sized one at a time, with the other settings held fixed.

\paragraph{Curved kinetics.} Replacing the linear kinetic term by the Tafel logarithm leaves the initial excess at 21.3\% and the final $\Delta$ at 33.1 nm. To leading order the edge and centre currents are $1\pm E/2$ times the mean, so the quadratic terms of the logarithm cancel in their difference. What remains is of third order and carries the factor $r_k/Z\approx0.05$.

\paragraph{Thin-film resistivity.} Surfaces and grain boundaries raise the resistivity of a thin film. Take $\rho(h)=\rho_b(1+s/h)$ with rough values $\rho_b=1.8\ \mu\Omega\,$cm and $s=25$ nm, which gives $2.7\ \mu\Omega\,$cm at the seed. To leading order $d\Delta/dh=L_b(1+s/h)/h$, with $L_b=\rho_bR^2/(4Z)$, so
\begin{equation}
\Delta=L_b\left[\ln\frac h{h_0}+s\left(\frac1{h_0}-\frac1h\right)\right].
\end{equation}
This gives 35.1 nm at the end. The sheet solution with the same resistivity gives 34.3 nm and an initial excess of 28.2\%. The proper baseline is a constant resistivity equal to $\rho_b$, for which the sheet gives 29.8 nm and 19.3\%. The thickness-dependent term thus raises the initial rate excess by about 47\% and the final thickness excess by about 15\%. The result lies close to the earlier 33.1 nm only because $\rho_b$ is lower than the $2.0\ \mu\Omega\,$cm used there.

\paragraph{Current along the gap.} A single local $Z$ forbids current from moving sideways between plate and wafer. Let the gap have width $g=3$ mm and conductivity $\kappa=0.05$ S/cm, and let $\psi$ be its potential. With the potential beyond the plate set to zero and constant offsets dropped,
\begin{equation}
\kappa g\nabla^2\psi=i-i_p,\qquad
i=\frac{\psi-\phi}{r_k},\qquad i_p=-\frac{\psi}{r_p},
\end{equation}
where $i_p$ is the current density through the plate. The metal equation is unchanged, and no gap current leaves at the rim. The metal potential falls outward and pulls $\psi$ down with it, so current drifts outward in the gap. Blocked at the rim, it enters the wafer there. For a fixed $\phi$, disturbances of $\psi$ decay over
\begin{equation}
\lambda=\sqrt{\kappa g\,\frac{r_kr_p}{r_k+r_p}}=2.7\ \mathrm{mm}.
\end{equation}

A finite-volume solution for the uniform seed raises the initial excess at the rim from 21.3\% to 36.1\%. At $r=14$ cm, the excess over the centre changes only from 18.4\% to 18.6\%. This changes the initial excess more than curved kinetics or thin-film resistivity does, and for the low conductivity chosen here it is confined to the outer few millimetres. A more conductive solution widens the affected region, since $\lambda\propto\sqrt\kappa$. The rim values are rough, because a single potential $\psi$ stands for the whole width of the gap. That would need $\lambda$ much larger than $g$, whereas here the two are similar, and the gap's own through-resistance $g/\kappa=6\ \Omega\,\mathrm{cm^2}$, left out here, is comparable with $r_k$. Uniform films of 1000 and 2000 nm give rim excesses of 1.88\% and 0.94\%, so the $1/h$ decay survives with $L$ replaced by about 18.8 nm. Used in the logarithmic law, that length gives a leading-order estimate of $18.8\ln20\approx56$ nm for the final lead at the extreme rim.

\paragraph{No resistive plate.} With $Z=r_k$ alone, $L/h_0=4.38$. The lumped law would give an excess of 4.38 times the mean current, whereas Eq.~\eqref{eq:bessel} gives 2.22. Even that value is only formal: it needs a kinetic voltage difference of $2.22\times51.39\approx114$ mV, more than twice the Tafel voltage $RT/(\alpha F)$, so linear kinetics has failed too.

Rim shields, discrete contacts, additive dynamics and depletion of copper ions are left out. Shields also change the current near the rim, over a distance that depends on their width, so the rim values above describe this unshielded model and do not predict the profile of a particular tool.
